# Uniform density in the accessible area for axial channelling

## Statement

An ion of mass $M$ moves at a small angle to an atomic row. Vectors $\mathbf r$ and $\mathbf p$ denote position and momentum in the plane perpendicular to the row. The premises are these.

1. **Continuum potential.** The potential energy is $U(\mathbf r)$, averaged along the row and therefore independent of the coordinate $z$ along it. The motion is classical and non-relativistic, without energy loss or scattering. The transverse energy is
$$E_\perp=\frac{p^2}{2M}+U(\mathbf r),\qquad p=|\mathbf p| .$$
2. **Accessible area.** Positions range over one transverse cell, or over another region fixed in advance. The area
$$A(E_\perp)=\int_{U(\mathbf r)<E_\perp} d^2r$$
is positive, the area where $U<E'$ is finite for some $E'>E_\perp$, and the set where $U=E_\perp$ has zero area.
3. **Uniform filling.** The ions fill the shell between $E_\perp$ and $E_\perp+\Delta$ with constant density per phase-space volume $d^2r\,d^2p$, and then $\Delta\to0$. This defines what "uniform" means on the energy shell.

**Result.** The probability density of position is
$$\boxed{\;\rho(\mathbf r)=\begin{cases}1/A(E_\perp), & U(\mathbf r)<E_\perp,\\[2pt] 0, & U(\mathbf r)>E_\perp.\end{cases}}$$

The potential decides where the boundary of the accessible area lies. Inside that boundary its shape has no influence on the density. The mass of the ion cancels.

**Corollary.** Let the cell be a disc of radius $R$ around one row, and let $U$ fall strictly with the distance $r$ from the row. A beam enters parallel to the row, spread evenly over the disc. If the ions of each transverse energy fill their shell uniformly, the density relative to the even spread is
$$\pi R^2\rho(r)=\ln\frac{R^2}{R^2-r^2},\qquad 0\le r<R .$$

## Proof

### Step 1: the transverse energy is conserved

Since $U$ does not depend on $z$, the force along the row vanishes and $p_z$ is constant. The total energy
$$\frac{p_z^2}{2M}+\frac{p^2}{2M}+U(\mathbf r)$$
is constant too. Subtracting the constant $p_z^2/2M$ leaves $E_\perp$, which is therefore conserved.

### Step 2: uniform filling is stationary

Let $U$ be differentiable and periodic, with positions counted modulo the transverse lattice. Hamilton's equations are
$$\dot{\mathbf r}=\frac{\mathbf p}{M},\qquad \dot{\mathbf p}=-\nabla U(\mathbf r).$$
The phase-space divergence of this flow is
$$\nabla_{\mathbf r}\cdot\frac{\mathbf p}{M}-\nabla_{\mathbf p}\cdot\nabla U(\mathbf r)=0,$$
because $\mathbf p/M$ does not contain $\mathbf r$ and $\nabla U$ does not contain $\mathbf p$. The flow thus preserves phase-space volume, which is Liouville's theorem. By Step 1 it also maps the energy shell onto itself. A constant density on the shell consequently remains constant.

This shows that premise 3 is compatible with the motion. It does not show that an arbitrary initial distribution reaches uniform filling, so that filling remains a premise. Steps 3 and 4 use premises 2 and 3 and the form of $E_\perp$, without the additional conditions of this step.

### Step 3: the momentum area at a fixed position

Fix $\mathbf r$ with $U(\mathbf r)<E_\perp$ and write $K=E_\perp-U(\mathbf r)$. Momenta in the shell satisfy
$$2MK\le p^2<2M(K+\Delta).$$
They form a ring in the momentum plane, with area
$$g_\Delta(\mathbf r)=\int_{\sqrt{2MK}}^{\sqrt{2M(K+\Delta)}}2\pi p\,dp
=\pi\left[2M(K+\Delta)-2MK\right]=2\pi M\Delta .$$
The local kinetic energy $K$ has dropped out. To first order in $\Delta$, the ring has circumference $2\pi p$ and thickness $M\Delta/p$. Where the ion is faster, the ring is longer and thinner in the same proportion.

For positions with $E_\perp\le U(\mathbf r)<E_\perp+\Delta$, the momenta fill a disc instead of a ring. Its area is
$$g_\Delta(\mathbf r)=2\pi M\left[E_\perp+\Delta-U(\mathbf r)\right]\le2\pi M\Delta .$$
For $U(\mathbf r)\ge E_\perp+\Delta$ the area is zero.

### Step 4: normalisation

Constant phase-space density makes the probability of a position proportional to its momentum area:
$$\rho_\Delta(\mathbf r)=\frac{g_\Delta(\mathbf r)}{\int g_\Delta(\mathbf r')\,d^2r'} .$$
Step 3 gives the denominator as
$$\int g_\Delta\,d^2r'=2\pi M\Delta\left[A(E_\perp)+\varepsilon_\Delta\right],$$
where
$$0\le\varepsilon_\Delta\le\text{area of }\{E_\perp\le U<E_\perp+\Delta\}.$$
As $\Delta\to0$, these sets shrink to the set $U=E_\perp$. Their areas are finite for small $\Delta$, and the limiting set has zero area by premise 2. Hence $\varepsilon_\Delta\to0$.

At a position with $U(\mathbf r)<E_\perp$ the factors $2\pi M\Delta$ cancel:
$$\rho_\Delta(\mathbf r)=\frac{1}{A(E_\perp)+\varepsilon_\Delta}\longrightarrow\frac1{A(E_\perp)} .$$
At a position with $U(\mathbf r)>E_\perp$, the numerator is zero as soon as $\Delta<U(\mathbf r)-E_\perp$. This proves the result. $\square$

If the accessible set consists of separate parts and the ions fill the shell over one part alone, the same ring area applies there. The density is then the reciprocal of the area of that part.

### Step 5: the parallel beam

An ion that enters at distance $r_0$ with $\mathbf p=0$ has $E_\perp=U(r_0)$. Since $U$ falls strictly with $r$, its accessible region is $r_0<r<R$, with area $\pi(R^2-r_0^2)$. The entrance distances have probability density $2r_0/R^2$. Entrances with $r_0<r$ contribute at distance $r$, so
$$\rho(r)=\int_0^r\frac{2r_0}{R^2}\,\frac{dr_0}{\pi(R^2-r_0^2)}
=\frac1{\pi R^2}\ln\frac{R^2}{R^2-r^2}.$$
This proves the corollary. The density vanishes on the row and rises towards the edge of the cell, although each transverse energy contributes a flat density. The rise comes from adding flat densities with different inner boundaries. $\square$

## The role of two dimensions

Let the transverse motion have $n$ dimensions. The momentum volume with kinetic energy below $K$ is that of a ball of radius $\sqrt{2MK}$. Its derivative with respect to energy gives the weight of a position:
$$\frac{d}{dK}\left[\frac{\pi^{n/2}(2MK)^{n/2}}{\Gamma(n/2+1)}\right]
=\frac{\pi^{n/2}(2M)^{n/2}}{\Gamma(n/2)}\,K^{n/2-1}.$$
The exponent vanishes for $n=2$, the axial case. For planar channelling $n=1$, and the weight is proportional to $[E_\perp-U]^{-1/2}$: the density is then larger where the ion is slower.

## Check on a non-circular potential

Take $U=\tfrac12k_1x^2+\tfrac12k_2y^2$ with positive $k_1,k_2$, over the whole plane. The accessible area is an ellipse with semi-axis $\sqrt{2E_\perp/k_1}$ along $x$. For a uniform density in an ellipse, the mean of $x^2$ is one quarter of the squared semi-axis:
$$\langle x^2\rangle=\frac14\,\frac{2E_\perp}{k_1}=\frac{E_\perp}{2k_1}.$$

The energy shell gives the same value without use of the position density. In the scaled coordinates
$$x\sqrt{k_1/2},\quad y\sqrt{k_2/2},\quad p_x/\sqrt{2M},\quad p_y/\sqrt{2M}$$
the energy is the sum of four squares. The scaling is linear and keeps a constant density constant, so the shell becomes a uniformly filled thin spherical shell in four dimensions. By symmetry each square has the mean $E_\perp/4$. Therefore $\tfrac12k_1\langle x^2\rangle=E_\perp/4$, which again gives $\langle x^2\rangle=E_\perp/(2k_1)$.

## Numerical illustration: helium ions along ⟨110⟩ in a silicon model

**Cell.** The model crystal has the diamond structure with an assumed cubic edge $a=$ 0.54 nm. Its shortest lattice vector along ⟨110⟩ has length $a/\sqrt2$. The two atoms of the basis differ in height along the perpendicular cubic axis by $a/4$, whereas lattice vectors change that height by multiples of $a/2$. The two kinds of atom thus lie on different rows, and the spacing in each row is
$$d=\frac a{\sqrt2}.$$
With eight atoms in the volume $a^3$, the area per row is
$$A_0=\frac{a^3}{8d}=\frac{a^2}{4\sqrt2}.$$
This gives $d=$ 0.382 nm and $A_0=$ 0.0515 nm². The model replaces the cell by a disc of equal area, with radius $R=\sqrt{A_0/\pi}=$ 0.128 nm, and retains the potential of the row at its centre.

**Potential.** The assumed interaction at separation $s$ is
$$V(s)=\frac{Z_1Z_2e^2}{4\pi\varepsilon_0}\left(\frac1s-\frac1{\sqrt{s^2+b^2}}\right),$$
with $Z_1=$ 2, $Z_2=$ 14 and an assumed screening parameter $b=$ 0.035 nm. Averaging along an infinite row uses
$$\int_{-L}^{L}\frac{dz}{\sqrt{z^2+s^2}}=2\,\operatorname{arsinh}\frac Ls .$$
The difference of two such integrals, with $s=r$ and $s=\sqrt{r^2+b^2}$, tends to $\ln(1+b^2/r^2)$ as $L\to\infty$. Hence
$$U(r)=\frac1d\int_{-\infty}^{\infty}V\!\left(\sqrt{r^2+z^2}\right)dz
=U_0\ln\left(1+\frac{b^2}{r^2}\right),\qquad
U_0=\frac{Z_1Z_2e^2}{4\pi\varepsilon_0d}.$$
Here $U_0=$ 106 eV. The zero of $U$ lies at infinite distance from this single row.

**Transverse energy.** An ion of kinetic energy $E=$ 2 × 10⁶ eV enters at $r_{\rm in}=$ 0.1 nm and at $\psi=$ 0.002 rad to the row. The surface is taken as abrupt, so that transverse position and momentum are unchanged on entry. The transverse momentum is $\sqrt{2ME}\sin\psi$, and
$$E_\perp=E\sin^2\psi+U(r_{\rm in}),$$
which equals 20.2 eV.

**Density.** Solving $U(r_{\min})=E_\perp$ gives
$$r_{\min}=\frac b{\sqrt{\exp(E_\perp/U_0)-1}},$$
or 0.0762 nm. This radius is smaller than $R$, and $U$ falls with $r$, so the accessible area is the ring
$$A(E_\perp)=\pi\left(R^2-r_{\min}^2\right).$$
Its value is 0.0333 nm². If ions of this transverse energy fill their shell uniformly, their density is

$$\rho=\frac1{A(E_\perp)}=\text{30.0}\ \text{nm}^{-2}\qquad(r_{\min}<r<R),$$

and zero for $r<r_{\min}$. Relative to an even spread over the cell, the density in the ring is $A_0/A(E_\perp)=$ 1.55. These values belong to the stated model.